**Effective field across a triangular spike: formulas and numerical tests**

The program studies $\lambda F'+F=f$, where $f$ is the local field, $F$ the effective field and $\lambda$ the energy relaxation length. For a triangle of height $h$, rise length $a$ and fall length $b$ on a uniform background, $F$ peaks $s_*=\lambda\ln[1+(b/a)(1-e^{-a/\lambda})]$ downstream of the local peak, with its excess over the background equal to $h(1-s_*/b)$. The program asserts that the closed-form profile agrees with direct quadrature and with integration of the original energy balance. It also asserts the peak formulas against numerical maximization for six shapes, including narrow and wide limits, and checks the equal areas and the centroid shift of $\lambda$. For the rough GaN example, the peak falls from 3.00 to 1.55 MV/cm and moves 11.6 nm downstream. The ionization integral falls by a factor of about 500 in this model. With heat conduction included, the program asserts that the peak is still lower and downstream; the output gives 1.33 MV/cm and 8.0 nm. The ionization integral varies strongly among the neglected effects, so it is only a rough estimate.

## Numerical verification

```python
"""
Effective field F of hot electrons crossing a triangular field spike.
Result under test: if lam*F' + F = f, with f = background + triangle
(height h, rise length a, fall length b), then F peaks a distance
    s = lam*log(1 + (b/a)*(1 - exp(-a/lam)))
downstream of the local peak, with F_max = background + h*(1 - s/b).
lam = (5/3)*velocity*tau is the energy relaxation length.
Lengths are in nm, fields in MV/cm, energies in eV unless stated.
x = 0 is the start of the spike; theta is k_B times electron temperature.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar


def triangle(x, h, a, b):
    return np.interp(x, [0.0, a, a + b], [0.0, h, 0.0])


def excess_closed(x, h, a, b, lam):
    """Closed form of F minus background."""
    x = np.asarray(x, dtype=float)
    up = np.clip(x, 0.0, a)
    rise = h / a * (up + lam * np.expm1(-up / lam))
    s = np.clip(x - a, 0.0, b)
    coeff = h * lam * (-np.expm1(-a / lam) / a + 1 / b)
    fall = h * (1 - s / b + lam / b) - coeff * np.exp(-s / lam)
    tail = np.exp(-np.maximum(x - a - b, 0.0) / lam)
    return np.where(x <= a, rise, fall * tail)


def excess_quadrature(x, h, a, b, lam):
    """Same quantity from the causal integral over the local field."""
    total = 0.0
    for lo, hi in ((0.0, a), (a, a + b)):
        top = min(x, hi)
        if top > lo:
            total += quad(lambda y: np.exp(-(x - y) / lam) / lam
                          * triangle(y, h, a, b), lo, top,
                          epsabs=1e-13, epsrel=1e-12)[0]
    return total


def peak_formula(h, a, b, lam):
    shift = lam * np.log(1 - b / a * np.expm1(-a / lam))
    return shift, h * (1 - shift / b)


def peak_numeric(h, a, b, lam):
    found = minimize_scalar(lambda x: -excess_quadrature(x, h, a, b, lam),
                            bounds=(0.0, a + b + lam), method="bounded",
                            options={"xatol": 1e-9})
    return found.x - a, -found.fun


# ---------------- inputs of the example (rough GaN values) -------------
background, h, a, b = 0.5, 2.5, 10.0, 20.0
velocity_cm_s, tau_ps = 1.5e7, 0.08
gap, mass_e, mass_h = 3.4, 0.2, 1.0
A_per_nm, B_field = 2.0, 23.0
lattice_K, hot_lattice_K = 300.0, 450.0

velocity = velocity_cm_s * 1e7 * 1e-12       # nm/ps
lam = 5 / 3 * velocity * tau_ps
to_eV_nm = 1e8 * 1e-9                        # MV/cm to eV/nm
kB_eV = const.k / const.e
theta0 = kB_eV * lattice_K
shift, excess_max = peak_formula(h, a, b, lam)
F_max = background + excess_max
theta_peak = theta0 + 0.4 * lam * F_max * to_eV_nm

# ---------------- closed form against the causal integral --------------
for x in (3.0, 10.0, 17.0, 30.0, 55.0):
    assert abs(excess_closed(x, h, a, b, lam)
               - excess_quadrature(x, h, a, b, lam)) < 1e-9

# ---------------- closed form against the energy balance ---------------
# Electrons start at lattice temperature far upstream.


def energy_balance(x, theta):
    force = (background + triangle(x, h, a, b)) * to_eV_nm
    loss = 1.5 * (theta - theta0) / (velocity * tau_ps)
    return (force - loss) / 2.5


theta = np.array([theta0])
edges = [-25 * lam, 0.0, a, a + shift, a + b, a + b + lam]
balance_error = 0.0
for lo, hi in zip(edges[:-1], edges[1:]):
    run = solve_ivp(energy_balance, (lo, hi), theta, rtol=1e-10, atol=1e-12)
    assert run.success
    theta = run.y[:, -1]
    F_balance = 2.5 * (theta[0] - theta0) / lam / to_eV_nm
    F_closed = background + float(excess_closed(hi, h, a, b, lam))
    balance_error = max(balance_error, abs(F_balance - F_closed))
assert balance_error < 1e-6

# ---------------- peak formulas against numerical maximization ---------
shapes = [(a, b, lam), (20.0, 10.0, 20.0), (1.0, 8.0, 3.0),
          (9.0, 1.0, 2.0), (0.01, 0.02, 1.0), (20.0, 40.0, 1.0)]
for aa, bb, ll in shapes:
    s_num, top_num = peak_numeric(1.0, aa, bb, ll)
    s_for, top_for = peak_formula(1.0, aa, bb, ll)
    assert abs(s_num - s_for) < 1e-4 * (aa + bb)
    assert abs(top_num - top_for) < 1e-7
    assert 0 < s_num < bb and top_num < 1
s_num, top_num = peak_numeric(1.0, 0.01, 0.02, 1.0)
assert abs(top_num / 0.015 - 1) < 0.03       # next order is width/lam
assert abs(s_num / 0.02 - 1) < 0.03
s_num, top_num = peak_numeric(1.0, 20.0, 40.0, 1.0)
assert abs(s_num - np.log(3.0)) < 1e-3

# ---------------- area and centroid ------------------------------------
pieces = [0.0, a, a + b, a + b + 5 * lam, a + b + 40 * lam]


def moment(power):
    return sum(quad(lambda x: x**power
                    * float(excess_closed(x, h, a, b, lam)), lo, hi)[0]
               for lo, hi in zip(pieces[:-1], pieces[1:]))


area_F = moment(0)
centroid_F = moment(1) / area_F
area_f = quad(lambda x: triangle(x, h, a, b), 0, a + b, points=[a])[0]
centroid_f = quad(lambda x: x * triangle(x, h, a, b), 0, a + b,
                  points=[a])[0] / area_f
assert abs(area_F - area_f) < 1e-6
assert abs(centroid_F - centroid_f - lam) < 1e-5

# ---------------- heat conduction: -ell*lam*F'' + lam*F' + F = f -------
dx = 0.02
grid = -200.0 + dx * np.arange(30001)


def conduction_excess(ell):
    second, first = ell * lam / dx**2, lam / (2 * dx)
    bands = np.zeros((3, grid.size))
    bands[0, 2:] = -second + first
    bands[1, :] = 1 + 2 * second
    bands[2, :-2] = -second - first
    bands[1, 0] = bands[1, -1] = 1.0
    source = triangle(grid, h, a, b)
    source[0] = source[-1] = 0.0
    return solve_banded((1, 1), bands, source)


nearly_first_order = conduction_excess(0.05)
assert abs(nearly_first_order.max() - excess_max) < 0.02
assert abs(grid[nearly_first_order.argmax()] - a - shift) < 0.3
ell = theta_peak / (F_max * to_eV_nm)
conducting = conduction_excess(ell)
shift_cond = grid[conducting.argmax()] - a
F_cond = background + conducting.max()
assert shift_cond > 0 and F_cond < background + h

# ---------------- ionization integrals ---------------------------------


def ionization(field):
    rate = A_per_nm * np.exp(-B_field / field)
    return float(np.sum((rate[1:] + rate[:-1]) / 2) * dx)


ion_local = ionization(background + triangle(grid, h, a, b))


def ion_effective(length):
    return ionization(background + excess_closed(grid, h, a, b, length))


ion_F = ion_effective(lam)
ion_cond = ionization(background + conducting)
assert ion_local > 10 * ion_F

# ---------------- other neglected effects ------------------------------
lam_over = 2 * lam                           # doubled velocity
lam_linear = 4 / 3 * velocity * tau_ps       # linear band
s_over, e_over = peak_formula(h, a, b, lam_over)
s_lin, e_lin = peak_formula(h, a, b, lam_linear)


def drift_energy(v_cm_s):
    return 0.5 * mass_e * const.m_e * (v_cm_s * 1e-2)**2 / const.e


mass_red = mass_e * mass_h / (mass_e + mass_h) * const.m_e
force_SI = const.e * (background + h) * 1e8
tunnel_exponent = (np.pi * np.sqrt(mass_red) * (gap * const.e)**1.5
                   / (2 * const.hbar * force_SI))

# ---------------- output -----------------------------------------------
print(f"background field {background:.2f} MV/cm")
print(f"added spike height h {h:.2f} MV/cm")
print(f"local peak field {background + h:.2f} MV/cm")
print(f"rise length a {a:.1f} nm, fall length b {b:.1f} nm")
print(f"velocity {velocity_cm_s:.2e} cm/s, tau {tau_ps:.3f} ps")
print(f"relaxation length lambda {lam:.2f} nm")
print(f"1-exp(-a/lambda) {-np.expm1(-a / lam):.4f}")
print(f"logarithm s*/lambda {shift / lam:.4f}")
print(f"peak shift s* {shift:.2f} nm = {10 * shift:.1f} angstrom")
print(f"effective peak {F_max:.3f} MV/cm = "
      f"{F_max * to_eV_nm / 10:.5f} eV/angstrom")
print(f"effective/local peak ratio {F_max / (background + h):.3f}")
print(f"narrow-limit peak {background + h * (a + b) / (2 * lam):.3f} MV/cm")
print(f"wide-limit shift {lam * np.log(1 + b / a):.2f} nm")
for x in (0.0, 5.0, a, a + shift, a + b, 50.0):
    print(f"x {x:.2f} nm: local {background + triangle(x, h, a, b):.3f}, "
          f"effective {background + excess_closed(x, h, a, b, lam):.3f}"
          " MV/cm")
print(f"excess area: local {area_f:.3f}, effective {area_F:.3f} MV/cm nm")
print(f"centroid: local {centroid_f:.2f}, effective {centroid_F:.2f} nm")
print(f"largest energy-balance difference {balance_error:.1e} MV/cm")
print(f"lattice k_B T at {lattice_K:.0f} K {theta0:.4f} eV")
print(f"electron k_B T at effective peak {theta_peak:.3f} eV")
print(f"mean thermal energy there {1.5 * theta_peak:.3f} eV")
drop = (background * (a + b) + area_f) * to_eV_nm
print(f"potential energy drop across spike {drop:.2f} eV")
print(f"rough gap {gap:.1f} eV")
print(f"ionization A {A_per_nm * 1e7:.1e} 1/cm, B {B_field:.1f} MV/cm")
print(f"ionization integral, local field {ion_local:.2e}")
print(f"ionization integral, effective field {ion_F:.2e}")
print(f"local/effective integral ratio {ion_local / ion_F:.0f}")
print("Neglected effects")
print(f"heat conduction length ell {ell:.2f} nm")
print(f"with conduction: shift {shift_cond:.1f} nm, peak {F_cond:.3f} MV/cm")
print(f"with conduction: ionization integral {ion_cond:.2e}")
print(f"overshoot: lambda {lam_over:.1f} nm, shift {s_over:.2f} nm, "
      f"peak {background + e_over:.3f} MV/cm")
print(f"overshoot: ionization integral {ion_effective(lam_over):.2e}")
print(f"linear band: lambda {lam_linear:.1f} nm, shift {s_lin:.2f} nm, "
      f"peak {background + e_lin:.3f} MV/cm")
print(f"linear band: ionization integral {ion_effective(lam_linear):.2e}")
print(f"electron mass {mass_e:.1f}, hole mass {mass_h:.1f} m_e (rough)")
print(f"drift energy {drift_energy(velocity_cm_s):.4f} eV, "
      f"at doubled velocity {drift_energy(2 * velocity_cm_s):.4f} eV")
print(f"pair-creation loss, local estimate {ion_local * gap:.2e} eV")
print(f"interband tunnelling exponent at local peak {tunnel_exponent:.1f}")
print(f"lattice k_B T at {hot_lattice_K:.0f} K "
      f"{kB_eV * hot_lattice_K:.4f} eV")
print("all tests passed")
```

Running it gives:

```
background field 0.50 MV/cm
added spike height h 2.50 MV/cm
local peak field 3.00 MV/cm
rise length a 10.0 nm, fall length b 20.0 nm
velocity 1.50e+07 cm/s, tau 0.080 ps
relaxation length lambda 20.00 nm
1-exp(-a/lambda) 0.3935
logarithm s*/lambda 0.5805
peak shift s* 11.61 nm = 116.1 angstrom
effective peak 1.549 MV/cm = 0.01549 eV/angstrom
effective/local peak ratio 0.516
narrow-limit peak 2.375 MV/cm
wide-limit shift 21.97 nm
x 0.00 nm: local 0.500, effective 0.500 MV/cm
x 5.00 nm: local 1.750, effective 0.644 MV/cm
x 10.00 nm: local 3.000, effective 1.033 MV/cm
x 21.61 nm: local 1.549, effective 1.549 MV/cm
x 30.00 nm: local 0.500, effective 1.357 MV/cm
x 50.00 nm: local 0.500, effective 0.815 MV/cm
excess area: local 37.500, effective 37.500 MV/cm nm
centroid: local 13.33, effective 33.33 nm
largest energy-balance difference 1.8e-11 MV/cm
lattice k_B T at 300 K 0.0259 eV
electron k_B T at effective peak 1.265 eV
mean thermal energy there 1.897 eV
potential energy drop across spike 5.25 eV
rough gap 3.4 eV
ionization A 2.0e+07 1/cm, B 23.0 MV/cm
ionization integral, local field 3.55e-03
ionization integral, effective field 6.99e-06
local/effective integral ratio 508
Neglected effects
heat conduction length ell 8.17 nm
with conduction: shift 8.0 nm, peak 1.331 MV/cm
with conduction: ionization integral 6.71e-07
overshoot: lambda 40.0 nm, shift 14.65 nm, peak 1.168 MV/cm
overshoot: ionization integral 6.25e-08
linear band: lambda 16.0 nm, shift 10.52 nm, peak 1.686 MV/cm
linear band: ionization integral 2.26e-05
electron mass 0.2, hole mass 1.0 m_e (rough)
drift energy 0.0128 eV, at doubled velocity 0.0512 eV
pair-creation loss, local estimate 1.21e-02 eV
interband tunnelling exponent at local peak 48.5
lattice k_B T at 450 K 0.0388 eV
all tests passed
```
